**Thermal resistance of a self-heated transistor from two output conductances**

The program tests R = (g_dc − g_iso)/[a(I + V g_dc)], where R is the derivative of channel temperature with respect to power, g_iso and g_dc are the isothermal and static output conductances, and a is the current's temperature coefficient at fixed drain voltage V. For 0.10 mS, 0.02 mS, 1 mA, 1 V and −1 µA/K it prints 78.43 K/mW. A nonlinear model device with these local slopes is solved self-consistently, and the program asserts that its numerical static slope returns 0.02 mS. It also asserts that a second device, with another current law and nonlinear heating, gives back its known differential resistance, both from a and from the coefficient measured against ambient temperature. The frequency response is compared with a time integration at 3 MHz for an assumed thermal time constant of 50 ns; both give a real part of 0.05464 mS. The parts of R missed at 10 and 100 MHz also rest on this assumed value. The thin silicon film of the geometric estimate would give only about 0.5 ns, and about 90% of R would then be missed at 100 MHz. Further assertions cover temperature-dependent thermal resistance, lateral heat loss through the buried oxide, and floating-body charging. The output shows that reading −1 µA/K as an ambient coefficient changes the answer to 72.73 K/mW, and that a floating body with the assumed rough parameters would change it to roughly 130 K/mW if the fast signal left the body voltage unchanged.

## Numerical check

```python
"""
Thermal resistance of a self-heated transistor from its output conductances.
Result under test:  R = (g_dc - g_iso) / (a * (I + V*g_dc)),  R = dT/dP
  I, V   drain current and drain voltage (gate voltage fixed), P = I*V
  g_iso  dI/dV at constant channel temperature, at the hot operating point
  g_dc   dI/dV along the static curve, temperature following the power
  a      dI/dT at constant V;  c = dI/dT_ambient along static operation
Devices are solved self-consistently and differentiated numerically; the
slopes found in this way are compared with the derived formulas. SI units.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

I0, V0 = 1e-3, 1.0
g_iso, g_dc, a = 0.10e-3, 0.02e-3, -1e-6
T_amb = 300.0
P0 = I0 * V0


def extract(g_static, g_fast, coeff, current, voltage):
    return (g_static - g_fast) / (coeff * (current + voltage * g_static))


def extract_ambient(g_static, g_fast, coeff_amb, current, voltage):
    return (g_static - g_fast) / (coeff_amb * (current + voltage * g_fast))


def slope(f, x, h):
    return (f(x + h) - f(x - h)) / (2 * h)


def static_current(law, V, ambient, rise):
    """Solve I = law(V, ambient + rise(I*V))."""
    return brentq(lambda I: I - law(V, ambient + rise(I * V)),
                  0.0, 5e-3, xtol=1e-20, rtol=1e-14)


def make_device(T_op, g):
    """Nonlinear device with current I0 and slopes g, a at (V0, T_op)."""
    m = -a * T_op / I0
    return lambda V, T: I0 * (T / T_op) ** (-m) * (1 + g / I0 * (V - V0))


def static_slope(law, R):
    return slope(lambda V: static_current(law, V, T_amb, lambda P: R * P),
                 V0, 1e-4)


# --- worked extraction, checked by the forward self-consistent problem
R = extract(g_dc, g_iso, a, I0, V0)
T_op = T_amb + R * P0
device = make_device(T_op, g_iso)
g_dc_solved = static_slope(device, R)
assert abs(g_dc_solved - g_dc) < 1e-9
R_no_g = (g_dc - g_iso) / (a * I0)
R_ambient_reading = extract_ambient(g_dc, g_iso, a, I0, V0)
for wrong in (R_no_g, R_ambient_reading):
    g_wrong = static_slope(make_device(T_amb + wrong * P0, g_iso), wrong)
    assert abs(g_wrong - g_dc) > 1e-6

# thermal resistance at which the static conductance vanishes
R_zero = g_iso / (-a * I0)
assert abs(static_slope(make_device(T_amb + R_zero * P0, g_iso), R_zero)) < 1e-9

# --- coefficient seen when the ambient temperature is changed
c_solved = slope(lambda Ta: static_current(device, V0, Ta, lambda P: R * P),
                 T_amb, 0.01)
assert abs(c_solved / (a / (1 - a * R * V0)) - 1) < 1e-5
assert abs(extract_ambient(g_dc_solved, g_iso, c_solved, I0, V0) / R - 1) < 1e-4


# --- second device: other current law, nonlinear heating, known answer
def other_law(V, T):
    return (1.6e-3 * (T / 300) ** -1.3 * (0.7 + 0.7e-3 * (T - 300))
            * np.tanh(V / 0.35) * (1 + 0.12 * V))


def other_rise(P):
    return 6e4 * P + 8e6 * P ** 2


V2 = 1.1
I2 = static_current(other_law, V2, T_amb, other_rise)
T2 = T_amb + other_rise(I2 * V2)
g2_dc = slope(lambda V: static_current(other_law, V, T_amb, other_rise), V2, 1e-4)
g2_iso = slope(lambda V: other_law(V, T2), V2, 1e-4)
a2 = slope(lambda T: other_law(V2, T), T2, 0.01)
c2 = slope(lambda Ta: static_current(other_law, V2, Ta, other_rise), T_amb, 0.01)
R2_true = slope(other_rise, I2 * V2, 1e-7)
R2 = extract(g2_dc, g2_iso, a2, I2, V2)
R2_amb = extract_ambient(g2_dc, g2_iso, c2, I2, V2)
R2_chord = other_rise(I2 * V2) / (I2 * V2)
assert abs(R2 / R2_true - 1) < 1e-4 and abs(R2_amb / R2_true - 1) < 1e-4
assert abs(R2_chord / R2_true - 1) > 0.05

# --- frequency response: formula against time integration of the heating
tau = 50e-9
tau_eff = tau / (1 - a * R * V0)


def admittance(f):
    return g_iso + (g_dc - g_iso) / (1 + 2j * np.pi * f * tau_eff)


f_test, dv, n_step, n_period = 3e6, 1e-3, 400, 5
omega = 2 * np.pi * f_test
dt = 1 / (f_test * n_step)
C_th = tau / R


def heating_rate(t, T):
    V = V0 + dv * np.cos(omega * t)
    return (device(V, T) * V - (T - T_amb) / R) / C_th


T, phasor = T_op, 0j
for j in range(n_step * n_period):
    t = j * dt
    if j >= n_step * (n_period - 1):
        phasor += device(V0 + dv * np.cos(omega * t), T) * np.exp(-1j * omega * t)
    k1 = heating_rate(t, T)
    k2 = heating_rate(t + dt / 2, T + dt / 2 * k1)
    k3 = heating_rate(t + dt / 2, T + dt / 2 * k2)
    k4 = heating_rate(t + dt, T + dt * k3)
    T += dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
y_time = 2 * phasor / (n_step * dv)
assert abs(y_time - admittance(f_test)) < 1e-3 * abs(g_iso - g_dc)

# --- thermal resistance that grows with the temperature rise
beta = 5e-4
R_start = brentq(lambda r: r / (1 - beta * r * P0) ** 2 - R, 0.5 * R, R)


def rise_beta(P):
    return brentq(lambda d: d - P * R_start * (1 + beta * d), 0, 500, xtol=1e-12)


assert abs(slope(rise_beta, P0, 1e-6) / R - 1) < 1e-5
rise_nonlinear = rise_beta(P0)
assert abs(rise_nonlinear / (P0 * R_start / (1 - beta * R_start * P0)) - 1) < 1e-9

# --- conductance measured by pulses from the cold state (this device law)
g_cold = slope(lambda V: device(V, T_amb), V0, 1e-4)
R_cold = extract(g_dc, g_cold, a, I0, V0)

# --- geometric estimate: heat through the buried oxide (rough layer values)
width, gate_len = 1e-6, 30e-9
k_ox, t_ox, k_film, t_film = 1.4, 25e-9, 20.0, 20e-9
spread = np.sqrt(k_film * t_film * t_ox / k_ox)
R_geom = t_ox / (k_ox * width * (gate_len + 2 * spread))
n_grid, length = 6000, 1.5e-6
h = length / n_grid
loss = h ** 2 * (k_ox / t_ox) / (k_film * t_film)
bands = np.ones((3, n_grid - 1))
bands[1] = -(2 + loss)
rhs = np.zeros(n_grid - 1)
rhs[0] = -1.0
profile = np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))
side_heat = k_ox / t_ox * trapezoid(profile, dx=h)
assert abs(side_heat / (k_ox / t_ox * spread) - 1) < 1e-4
assert 0.5 < R_geom / R < 2

# --- floating body charged by impact ionization (rough parameters)
ion_A, ion_B, ion_len, V_sat = 2e8, 1.7e8, 30e-9, 0.4
g_mb, I_diode = 0.1e-3, 1e-15
V_T = k_B * T_op / q_e


def body_voltage(V):
    x = V - V_sat
    holes = I0 * ion_A / ion_B * x * np.exp(-ion_B * ion_len / x)
    return V_T * np.log1p(holes / I_diode)


x0 = V0 - V_sat
body_slope = V_T * (1 / x0 + ion_B * ion_len / x0 ** 2)
assert abs(slope(body_voltage, V0, 1e-4) / body_slope - 1) < 1e-4
g_body = g_mb * body_slope
R_body = extract(g_dc, g_iso + g_body, a, I0, V0)
slow_device = make_device(T_amb + R_body * P0, g_iso + g_body)
assert abs(static_slope(slow_device, R_body) - g_dc) < 1e-9


def percent(value):
    return 100 * (value / R - 1)


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("drain current", I0 * 1e3, "mA")
show("drain voltage", V0, "V")
show("isothermal conductance", g_iso * 1e3, "mS")
show("static conductance", g_dc * 1e3, "mS")
show("current temperature coefficient a", a * 1e6, "uA/K")
show("ambient temperature", T_amb, "K")
show("conductance difference g_dc - g_iso", (g_dc - g_iso) * 1e3, "mS")
show("power slope I + V g_dc", (I0 + V0 * g_dc) * 1e3, "mA")
show("thermal resistance", R * 1e-3, "K/mW", ".2f")
show("thermal resistance, converted", R, "K/W", ".0f")
show("dissipated power", P0 * 1e3, "mW")
show("temperature rise, linear heating", R * P0, "K", ".1f")
show("channel temperature, linear heating", T_op, "K", ".1f")
show("static conductance from solved device", g_dc_solved * 1e3, "mS", ".5f")
show("feedback product a R V", a * R * V0, "(no unit)")
show("R if V g_dc is dropped", R_no_g * 1e-3, "K/mW", ".2f")
show("R at which g_dc vanishes", R_zero * 1e-3, "K/mW", ".1f")
show("ambient coefficient c of solved device", c_solved * 1e6, "uA/K")
show("R if -1 uA/K is the ambient coefficient", R_ambient_reading * 1e-3, "K/mW", ".2f")
show("second device: true dT/dP", R2_true * 1e-3, "K/mW", ".3f")
show("second device: extracted with a", R2 * 1e-3, "K/mW", ".3f")
show("second device: extracted with c", R2_amb * 1e-3, "K/mW", ".3f")
show("second device: rise divided by power", R2_chord * 1e-3, "K/mW", ".3f")
show("thermal time constant (assumed)", tau * 1e9, "ns")
show("effective time constant", tau_eff * 1e9, "ns")
show("Re y at 3 MHz, time integration", y_time.real * 1e3, "mS", ".5f")
show("Re y at 3 MHz, formula", admittance(f_test).real * 1e3, "mS", ".5f")
for f in (1e7, 1e8):
    y = admittance(f).real
    show(f"Re y at {f/1e6:.0f} MHz", y * 1e3, "mS", ".5f")
    missing = 100 * (g_iso - y) / (g_iso - g_dc)
    show(f"  part of R missed with assumed time constant at {f/1e6:.0f} MHz", missing, "%", ".2f")
show("beta, growth of R with rise (rough)", beta, "1/K")
show("temperature rise with beta", rise_nonlinear, "K", ".1f")
show("cold isothermal conductance, model device", g_cold * 1e3, "mS")
show("R from cold conductance", R_cold * 1e-3, "K/mW", ".1f")
show("change of R, g_iso + 1 uS", percent(extract(g_dc, g_iso + 1e-6, a, I0, V0)), "%", ".2f")
show("change of R, g_dc + 1 uS", percent(extract(g_dc + 1e-6, g_iso, a, I0, V0)), "%", ".2f")
show("change of R, |a| + 10 %", percent(extract(g_dc, g_iso, 1.1 * a, I0, V0)), "%", ".1f")
print(f"width, gate length (rough): {width*1e9:.0f}, {gate_len*1e9:.0f} nm")
print(f"buried oxide (rough): {t_ox*1e9:.0f} nm, {k_ox} W/(m K)")
print(f"silicon film (rough): {t_film*1e9:.0f} nm, {k_film:.0f} W/(m K)")
show("lateral heat spreading length", spread * 1e9, "nm", ".1f")
show("geometric estimate of R", R_geom * 1e-3, "K/mW", ".0f")
print(f"ionization A, B (rough): {ion_A/1e8:.1f} /(1e-6 cm), {ion_B/1e8:.1f} MV/cm")
print(f"ionization length, V_sat (rough): {ion_len*1e9:.0f} nm, {V_sat} V")
show("body transconductance (rough)", g_mb * 1e3, "mS")
show("thermal voltage at channel temperature", V_T * 1e3, "mV", ".1f")
show("body voltage per drain voltage", body_slope, "V/V", ".2f")
show("floating-body conductance", g_body * 1e3, "mS", ".3f")
show("R if that conductance were present", R_body * 1e-3, "K/mW", ".0f")
print("done: every assertion held")
```

Printed output:

```
drain current: 1 mA
drain voltage: 1 V
isothermal conductance: 0.1 mS
static conductance: 0.02 mS
current temperature coefficient a: -1 uA/K
ambient temperature: 300 K
conductance difference g_dc - g_iso: -0.08 mS
power slope I + V g_dc: 1.02 mA
thermal resistance: 78.43 K/mW
thermal resistance, converted: 78431 K/W
dissipated power: 1 mW
temperature rise, linear heating: 78.4 K
channel temperature, linear heating: 378.4 K
static conductance from solved device: 0.02000 mS
feedback product a R V: -0.07843 (no unit)
R if V g_dc is dropped: 80.00 K/mW
R at which g_dc vanishes: 100.0 K/mW
ambient coefficient c of solved device: -0.9273 uA/K
R if -1 uA/K is the ambient coefficient: 72.73 K/mW
second device: true dT/dP: 77.805 K/mW
second device: extracted with a: 77.805 K/mW
second device: extracted with c: 77.805 K/mW
second device: rise divided by power: 68.903 K/mW
thermal time constant (assumed): 50 ns
effective time constant: 46.36 ns
Re y at 3 MHz, time integration: 0.05464 mS
Re y at 3 MHz, formula: 0.05464 mS
Re y at 10 MHz: 0.09157 mS
  part of R missed with assumed time constant at 10 MHz: 10.54 %
Re y at 100 MHz: 0.09991 mS
  part of R missed with assumed time constant at 100 MHz: 0.12 %
beta, growth of R with rise (rough): 0.0005 1/K
temperature rise with beta: 75.6 K
cold isothermal conductance, model device: 0.1092 mS
R from cold conductance: 87.4 K/mW
change of R, g_iso + 1 uS: 1.25 %
change of R, g_dc + 1 uS: -1.35 %
change of R, |a| + 10 %: -9.1 %
width, gate length (rough): 1000, 30 nm
buried oxide (rough): 25 nm, 1.4 W/(m K)
silicon film (rough): 20 nm, 20 W/(m K)
lateral heat spreading length: 84.5 nm
geometric estimate of R: 90 K/mW
ionization A, B (rough): 2.0 /(1e-6 cm), 1.7 MV/cm
ionization length, V_sat (rough): 30 nm, 0.4 V
body transconductance (rough): 0.1 mS
thermal voltage at channel temperature: 32.6 mV
body voltage per drain voltage: 0.52 V/V
floating-body conductance: 0.052 mS
R if that conductance were present: 129 K/mW
done: every assertion held
```
